# Low-Field Hall Density of Two Parallel Electron Layers: a numerical check

```python
"""Low-field Hall density of two electron layers conducting in parallel.

Result under test: n_H = (n1 mu1 + n2 mu2)^2 / (n1 mu1^2 + n2 mu2^2),
about 1.43e12 cm^-2 for n = 1e12, 1e13 cm^-2 and mu = 5000, 100 cm2/Vs.
n: sheet density, here in units of 1e12 cm^-2 (= 1e16 m^-2)
mu: drift mobility in m2/Vs;  B: magnetic field in T, normal to the layers
n_H = 1/(e |R_H|), with R_H = E_y/(J_x B) at zero total transverse current.
"""
import numpy as np
import sympy as sp
from scipy.constants import e, hbar, k, m_e, pi
from scipy.integrate import quad, trapezoid

DENSITY_UNIT = 1e16  # m^-2, equal to 1e12 cm^-2


def hall_density_low(n, mu):
    return np.sum(n * mu)**2 / np.sum(n * mu**2)


def hall_density_field(n, mu, B):
    P, Q, N = np.sum(n * mu), np.sum(n * mu**2), np.sum(n)
    g = (mu[0] * mu[1] * B)**2
    return (P**2 + g * N**2) / (Q + g * N)


def hall_density_force_balance(n, mu, B):
    """Solve v = -mu (E + v x B) in both layers with J_x/e = 1, J_y = 0.

    Unknowns: vx1, vy1, vx2, vy2, Ex, Ey.
    """
    A = np.zeros((6, 6))
    for i in range(2):
        x, y = 2 * i, 2 * i + 1
        A[x, x], A[x, y], A[x, 4] = 1, mu[i] * B, mu[i]
        A[y, y], A[y, x], A[y, 5] = 1, -mu[i] * B, mu[i]
        A[4, x] = -n[i]
        A[5, y] = -n[i]
    solution = np.linalg.solve(A, np.array([0, 0, 0, 0, 1.0, 0]))
    return -B / solution[5]


n = np.array([1.0, 10.0])
mu = np.array([5000.0, 100.0]) * 1e-4
P, Q, N = np.sum(n * mu), np.sum(n * mu**2), np.sum(n)
n_hall = hall_density_low(n, mu)

# Force balance against the low-field and full-field formulas
assert abs(n_hall - 1.43) < 0.005
pairs = [(n, mu),
         (np.array([3.0, 2.0]), np.array([0.8, 0.3])),
         (np.array([0.4, 7.0]), np.array([0.05, 0.6]))]
for dens, mob in pairs:
    weak = hall_density_force_balance(dens, mob, 1e-3)
    assert abs(weak / hall_density_low(dens, mob) - 1) < 1e-5
    for B in (0.1, 0.5, 1.0, 10.0, 50.0):
        direct = hall_density_force_balance(dens, mob, B)
        assert abs(direct / hall_density_field(dens, mob, B) - 1) < 1e-9
    strong = hall_density_force_balance(dens, mob, 1e4)
    assert abs(strong / np.sum(dens) - 1) < 1e-4

# Identity that bounds the Hall density by the total density
a, b, u, v = sp.symbols("a b u v", positive=True)
gap = (a + b) * (a * u**2 + b * v**2) - (a * u + b * v)**2
assert sp.expand(gap - a * b * (u - v)**2) == 0

# Thermal Hall factor of the fast layer for relaxation time ~ energy
T = 300.0
mass = 0.067 * m_e
fermi_energy = pi * hbar**2 * n[0] * DENSITY_UNIT / mass
fermi_ratio = fermi_energy / (k * T)
eta = np.log(np.expm1(fermi_ratio))  # chemical potential / kT


def weight(x):
    """Energy times minus the derivative of the Fermi function."""
    return x / (4 * np.cosh((x - eta) / 2)**2)


occupation = quad(lambda x: 1 / (np.exp(x - eta) + 1), 0, 60)[0]
assert abs(occupation / fermi_ratio - 1) < 1e-7
m0, m1, m2 = [quad(lambda x, p=p: x**p * weight(x), 0, 60)[0]
              for p in range(3)]
hall_factor = m2 * m0 / m1**2
n_hall_r = P**2 / (hall_factor * n[0] * mu[0]**2 + n[1] * mu[1]**2)

# Direct magnetoconductivity: every energy has its own mobility
x = np.linspace(0, 60, 60001)
w = weight(x)
w = w / trapezoid(w, x)
mu_x = mu[0] * x / trapezoid(w * x, x)
B_small = 1e-3
sigma = n[0] * trapezoid(w * mu_x / (1 - 1j * mu_x * B_small), x)
sigma += n[1] * mu[1] / (1 - 1j * mu[1] * B_small)
n_hall_direct = -B_small / (1 / sigma).imag
assert abs(n_hall_direct / n_hall_r - 1) < 2e-5

# Derived quantities of the example
ratio = n[1] * mu[1] / (n[0] * mu[0])
sheet_resistance = 1 / (e * P * DENSITY_UNIT)
hall_coefficient = -1 / (e * n_hall * DENSITY_UNIT)
B_num = P / (mu[0] * mu[1] * N)
B_den = np.sqrt(Q / N) / (mu[0] * mu[1])
shift = hall_density_force_balance(n, mu, 0.5) / n_hall - 1


def landau_ratio(B):
    return hbar * e * B / mass / (k * T)


for i in range(2):
    print(f"layer {i+1} density: {n[i]*1e12:.3e} cm^-2")
    print(f"layer {i+1} mobility: {mu[i]*1e4:.0f} cm2/Vs")
    print(f"layer {i+1} share of current: {100*n[i]*mu[i]/P:.2f} %")
    print(f"layer {i+1} share of Hall weight: "
          f"{100*n[i]*mu[i]**2/Q:.2f} %")
print(f"P = sum n mu: {P*1e16:.3e} 1/(V s)")
print(f"Q = sum n mu^2: {Q*1e20:.3e} cm2/(V s)^2")
print(f"x = n2 mu2/(n1 mu1): {ratio:.3f}")
print(f"(1+x)^2: {(1+ratio)**2:.4f}")
print(f"1 + x mu2/mu1: {1+ratio*mu[1]/mu[0]:.4f}")
print(f"low-field Hall density: {n_hall*1e12:.4e} cm^-2")
print(f"same, in SI: {n_hall*DENSITY_UNIT:.4e} m^-2")
print(f"total density: {N*1e12:.3e} cm^-2")
print(f"total / Hall density: {N/n_hall:.2f}")
print(f"sheet resistance: {sheet_resistance:.1f} ohm per square")
print(f"Hall coefficient: {hall_coefficient:.1f} m2/C")
print(f"Hall mobility Q/P: {Q/P*1e4:.0f} cm2/Vs")
for B in (0.5, 1.0, 10.0):
    value = hall_density_force_balance(n, mu, B)
    print(f"Hall density at {B:g} T: {value*1e12:.4e} cm^-2")
print(f"mu1 B at 0.5 T: {mu[0]*0.5:.3f}")
print(f"relative shift at 0.5 T: {100*shift:.3f} %")
print(f"numerator terms equal at: {B_num:.1f} T")
print(f"denominator terms equal at: {B_den:.1f} T")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {k*T/e*1e3:.2f} meV")
print(f"assumed mass, fast layer: {mass/m_e:.3f} m_e")
print(f"Fermi energy at T=0, fast layer: {fermi_energy/e*1e3:.1f} meV")
print(f"Fermi energy / kT: {fermi_ratio:.2f}")
print(f"chemical potential / kT: {eta:.2f}")
print(f"Hall factor r1 for tau ~ E: {hall_factor:.3f}")
print(f"Hall density with r1, r2=1: {n_hall_r*1e12:.3e} cm^-2")
print(f"Landau spacing / kT at 0.5 T: {landau_ratio(0.5):.3f}")
print(f"Landau spacing / kT at 10 T: {landau_ratio(10.0):.3f}")
print("tests ok")
```

Printed output:

```
layer 1 density: 1.000e+12 cm^-2
layer 1 mobility: 5000 cm2/Vs
layer 1 share of current: 83.33 %
layer 1 share of Hall weight: 99.60 %
layer 2 density: 1.000e+13 cm^-2
layer 2 mobility: 100 cm2/Vs
layer 2 share of current: 16.67 %
layer 2 share of Hall weight: 0.40 %
P = sum n mu: 6.000e+15 1/(V s)
Q = sum n mu^2: 2.510e+19 cm2/(V s)^2
x = n2 mu2/(n1 mu1): 0.200
(1+x)^2: 1.4400
1 + x mu2/mu1: 1.0040
low-field Hall density: 1.4343e+12 cm^-2
same, in SI: 1.4343e+16 m^-2
total density: 1.100e+13 cm^-2
total / Hall density: 7.67
sheet resistance: 1040.3 ohm per square
Hall coefficient: -435.2 m2/C
Hall mobility Q/P: 4183 cm2/Vs
Hall density at 0.5 T: 1.4369e+12 cm^-2
Hall density at 1 T: 1.4447e+12 cm^-2
Hall density at 10 T: 2.3788e+12 cm^-2
mu1 B at 0.5 T: 0.250
relative shift at 0.5 T: 0.183 %
numerator terms equal at: 10.9 T
denominator terms equal at: 30.2 T
temperature: 300 K
thermal energy kT: 25.85 meV
assumed mass, fast layer: 0.067 m_e
Fermi energy at T=0, fast layer: 35.7 meV
Fermi energy / kT: 1.38
chemical potential / kT: 1.09
Hall factor r1 for tau ~ E: 1.299
Hall density with r1, r2=1: 1.105e+12 cm^-2
Landau spacing / kT at 0.5 T: 0.033
Landau spacing / kT at 10 T: 0.668
tests ok
```
